**Counting Weyl nodes with and without time reversal**

The program tests that, at even band filling, Weyl nodes number at least four when time reversal T holds and can number two when it is broken. The charge C of a node is the Berry flux of the filled bands through a surface around it, divided by 2π; P is inversion, d the inversion-breaking term and b the exchange term of a four-band crystal. A scan of the whole Brillouin zone, followed by gap minimization, finds four nodes for d = 0.30 eV and two for b = 0.20 eV, and the program asserts that their positions agree with the closed forms. It asserts that cell fluxes, sphere integrals of the curvature and velocity determinants give the same charges, equal at k and −k with T and opposite with P. Random terms of restricted symmetry test the parity of the curvature, and a crystal that keeps only the product PT shows paired bands and zero curvature. Both node counts survive weak random terms, and the nodes vanish at the tested values of d and b outside the predicted ranges. A two-band crystal with T at odd filling has eight nodes. The output also compares the energy below which the nonmagnetic pockets stay separate, 36.2 meV, with the thermal energy, the spacing πħv/L of confined levels and the scattering width. The lowest confined level at a node lies at about half that spacing, and surface states can lie lower still.

## Verification by program

```python
"""
RESULT UNDER TEST
Weyl nodes between filled and empty bands carry charge C = (1/2pi) * flux of
the Berry curvature of the filled bands. Total charge is zero. Time reversal T
gives equal charges at k and -k, inversion P gives opposite charges, and PT
forbids nodes. At even filling the minimum is four with T and can be two without T.

SYMBOLS (k in units of 1/a, energies in eV)
  lam        spin-orbit hopping         mu, hop  band inversion, mass hoppings
  d          inversion-breaking term    b        exchange (T-breaking) term
  tau, sigma orbital and spin Pauli matrices; P = tau_z, T = i sigma_y K
"""
import numpy as np
from scipy.optimize import minimize
from scipy import constants as const

rng = np.random.default_rng(1)
s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
pauli = [sx, sy, sz]
GAMMA = [np.kron(sx, s) for s in pauli]
TAU_Z = np.kron(sz, s0)
POLAR = np.kron(sy, sz)
EXCHANGE = np.kron(s0, sz)
U_T = np.kron(s0, 1j * sy)
U_PT = TAU_Z @ U_T

lam, mu, hop = 0.5, 0.1, np.array([1.0, 0.3, 0.6])
d_val, b_val = 0.30, 0.20
a_nm, line_nm, mfp_nm, temp = 0.35, 20.0, 20.0, 378.0


def times(c, m):
    return np.asarray(c)[..., None, None] * m


def mass(k):
    return -mu + (1 - np.cos(k)) @ hop


def crystal(d=0.0, b=0.0, extra=None):
    def h(k):
        k = np.asarray(k, dtype=float)
        out = times(mass(k), TAU_Z) + d * POLAR + b * EXCHANGE
        for i in range(3):
            out = out + times(lam * np.sin(k[..., i]), GAMMA[i])
        return out if extra is None else out + extra(k)
    return h


def random_term(size, keep=()):
    """Random on-site and nearest-neighbour term, projected on symmetries."""
    m = size * (rng.normal(size=(4, 4, 4)) + 1j * rng.normal(size=(4, 4, 4)))

    def raw(k):
        out = times(np.ones(k.shape[:-1]), (m[3] + m[3].conj().T) / 2)
        for i in range(3):
            ph = np.exp(1j * k[..., i])
            out = out + times(ph, m[i]) + times(ph.conj(), m[i].conj().T)
        return out

    def term(k):
        if "T" in keep:
            return (raw(k) + U_T @ raw(-k).conj() @ U_T.conj().T) / 2
        if "P" in keep:
            return (raw(k) + TAU_Z @ raw(-k) @ TAU_Z) / 2
        if "PT" in keep:
            return (raw(k) + U_PT @ raw(k).conj() @ U_PT.conj().T) / 2
        return raw(k)
    return term


def gradient(h, k, step=1e-4):
    return [(h(k + step * e) - h(k - step * e)) / (2 * step)
            for e in np.eye(3)]


def curvature(h, k, filled=2):
    """Summed Berry curvature of the filled bands from perturbation theory."""
    en, v = np.linalg.eigh(h(k))
    vd = np.conj(np.swapaxes(v, -1, -2))
    m = [vd @ g @ v for g in gradient(h, k)]
    den = (en[..., :filled, None] - en[..., None, filled:]) ** 2
    comp = []
    for i, j in ((1, 2), (2, 0), (0, 1)):
        left = m[i][..., :filled, filled:]
        right = np.swapaxes(m[j][..., filled:, :filled], -1, -2)
        comp.append(-2 * np.imag((left * right / den).sum((-1, -2))))
    return np.stack(comp, axis=-1)


def sphere_charge(h, centre, radius=0.05):
    """Surface integral of the curvature over a small sphere, over 2 pi."""
    c, w = np.polynomial.legendre.leggauss(48)
    phi = np.arange(96) * 2 * np.pi / 96
    cc, pp = np.meshgrid(c, phi, indexing="ij")
    s = np.sqrt(1 - cc ** 2)
    n = np.stack([s * np.cos(pp), s * np.sin(pp), cc], axis=-1)
    f = (curvature(h, centre + radius * n) * n).sum(-1)
    return radius ** 2 * (w[:, None] * f).sum() * (2 * np.pi / 96) / (2 * np.pi)


def link(v, axis):
    w = np.roll(v, -1, axis)
    return np.linalg.det(np.conj(np.swapaxes(v, -1, -2)) @ w)


def face_flux(la, lb, i, j):
    return -np.angle(la * np.roll(lb, -1, i)
                     * np.conj(np.roll(la, -1, j)) * np.conj(lb))


def scan(h, n=36, filled=2):
    """Charge in each of n^3 cells of the zone: list of (cell centre, charge)."""
    g = (np.arange(n) + 0.5) * 2 * np.pi / n
    k = np.stack(np.meshgrid(g, g, g, indexing="ij"), axis=-1)
    v = np.linalg.eigh(h(k))[1][..., :filled]
    links = [link(v, i) for i in range(3)]
    total = 0.0
    for i, j, normal in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        f = face_flux(links[i], links[j], i, j)
        total = total + np.roll(f, -1, normal) - f
    q = np.rint(total / (2 * np.pi)).astype(int)
    found = []
    for idx in np.argwhere(q != 0):
        centre = (idx + 1) * 2 * np.pi / n
        centre = (centre + np.pi) % (2 * np.pi) - np.pi
        found.append((centre, q[tuple(idx)]))
    return found


def gap(h, k):
    e = np.linalg.eigvalsh(h(k))
    return e[..., 2] - e[..., 1]


def descend(f, start, size=0.05):
    start = np.asarray(start, dtype=float)
    simplex = np.vstack([start, start + size * np.eye(len(start))])
    return minimize(f, start, method="Nelder-Mead",
                    options=dict(initial_simplex=simplex, xatol=1e-10,
                                 fatol=1e-20, maxiter=1500, maxfev=2500))


def find_nodes(h):
    """Blind scan, gap minimization, then charge from the sphere integral."""
    nodes = []
    for centre, q in scan(h):
        k = descend(lambda x: gap(h, x) ** 2, centre).x
        assert gap(h, k) < 1e-6
        c = sphere_charge(h, k)
        assert abs(c - q) < 2e-3, (k, c, q)
        nodes.append((k, int(round(c))))
    return nodes


def plane_chern(h, q, diagonal, n=120):
    """Chern number of plane kz = q, or kx + ky = q; normal along rising q."""
    g = (np.arange(n) + 0.5) * 2 * np.pi / n
    u, w = np.meshgrid(g, g, indexing="ij")
    parts = [w, q - w, u] if diagonal else [u, w, np.full_like(u, q)]
    v = np.linalg.eigh(h(np.stack(parts, axis=-1)))[1][..., :2]
    f = face_flux(link(v, 0), link(v, 1), 0, 1)
    return int(round(f.sum() / (2 * np.pi)))


def velocity_matrix(h, k):
    w = np.linalg.eigh(h(k))[1][:, 1:3]
    return np.array([[np.trace(w.conj().T @ g @ w @ s).real / 2
                      for s in pauli] for g in gradient(h, k)])


def barrier(h, axis):
    """Lowest conduction energy on the plane k[axis] = 0 (spectrum is +-E)."""
    free = [i for i in range(3) if i != axis]

    def half_gap(x):
        x = np.asarray(x)
        k = np.zeros(x.shape[:-1] + (3,))
        k[..., free] = x
        return gap(h, k) / 2
    g = np.linspace(-np.pi, np.pi, 61)
    mesh = np.stack(np.meshgrid(g, g, indexing="ij"), axis=-1).reshape(-1, 2)
    return descend(half_gap, mesh[np.argmin(half_gap(mesh))]).fun


nonmag, magnet = crystal(d=d_val), crystal(b=b_val)

# Closed-form spectra against diagonalization at random momenta
ks = rng.uniform(-np.pi, np.pi, (40, 3))
sin2 = np.sin(ks) ** 2
perp = np.sqrt(sin2[:, 0] + sin2[:, 1])
root = np.sqrt(lam ** 2 * sin2[:, 2] + mass(ks) ** 2)
for h, branches in (
        (nonmag, [np.sqrt(root ** 2 + (lam * perp + s * d_val) ** 2)
                  for s in (1, -1)]),
        (magnet, [np.sqrt((lam * perp) ** 2 + (b_val + s * root) ** 2)
                  for s in (1, -1)])):
    formula = np.sort(np.stack(branches + [-x for x in branches], 1), axis=1)
    assert np.allclose(formula, np.linalg.eigvalsh(h(ks)), atol=1e-10)

# Parity of the curvature, with strong random terms of the stated symmetry
h_t = crystal(d=d_val, extra=random_term(0.03, ("T",)))
h_p = crystal(b=b_val, extra=random_term(0.03, ("P",)))
h_pt = crystal(extra=random_term(0.03, ("PT",)))
for h, sign in ((h_t, -1), (h_p, 1)):
    plus, minus = curvature(h, ks), curvature(h, -ks)
    scale = np.abs(plus).max()
    assert scale > 1e-3
    assert np.abs(minus - sign * plus).max() < 1e-5 * scale
# PT alone: T and P are each broken, yet bands stay paired and curvature is zero
assert np.abs(h_pt(ks) - TAU_Z @ h_pt(-ks) @ TAU_Z).max() > 1e-3
assert np.abs(h_pt(ks) - U_T @ h_pt(-ks).conj() @ U_T.conj().T).max() > 1e-3
levels = np.linalg.eigvalsh(h_pt(ks))
pair_split = np.abs(levels[:, ::2] - levels[:, 1::2]).max()
assert pair_split < 1e-10
assert np.abs(curvature(h_pt, ks)).max() < 1e-6

# Node positions: closed forms against the blind search
r, y0 = hop[0] / hop[1], mu / hop[1]
beta = 2 * r - 2 - 2 * y0 * r
gam = 2 * y0 - y0 ** 2 - (d_val / lam) ** 2
X = (-beta + np.sqrt(beta ** 2 + 4 * (1 + r * r) * gam)) / (2 * (1 + r * r))
k_nonmag = np.array([np.arccos(1 - X), np.arccos(1 - y0 + r * X), 0.0])
A, B = hop[2] ** 2 - lam ** 2, 2 * (lam ** 2 - mu * hop[2])
Z = (-B + np.sqrt(B * B + 4 * A * (b_val ** 2 - mu ** 2))) / (2 * A)
k_magnet = np.array([0.0, 0.0, np.arccos(1 - Z)])
nodes_n, nodes_m = find_nodes(nonmag), find_nodes(magnet)
assert len(nodes_n) == 4 and len(nodes_m) == 2
for h, nodes, ref in ((nonmag, nodes_n, k_nonmag), (magnet, nodes_m, k_magnet)):
    assert sum(c for _, c in nodes) == 0
    for k, c in nodes:
        assert np.allclose(np.abs(k), ref, atol=1e-5)
        assert np.sign(np.linalg.det(velocity_matrix(h, k))) == c


def partner_charge(nodes, k):
    return [c for p, c in nodes if np.linalg.norm(p + k) < 1e-4]


assert all(partner_charge(nodes_n, k) == [c] for k, c in nodes_n)
assert all(partner_charge(nodes_m, k) == [-c] for k, c in nodes_m)

# Stability: weak random terms, keeping T only, or keeping no symmetry at all
weak_t, weak_0 = random_term(0.001, ("T",)), random_term(0.001)
size_t, size_0 = [np.abs(np.linalg.eigvalsh(w(ks))).max()
                  for w in (weak_t, weak_0)]
pert_n = find_nodes(crystal(d=d_val, extra=weak_t))
pert_m = find_nodes(crystal(b=b_val, extra=weak_0))
assert len(pert_n) == 4 and sum(c for _, c in pert_n) == 0
assert all(partner_charge(pert_n, k) == [c] for k, c in pert_n)
assert len(pert_m) == 2 and sum(c for _, c in pert_m) == 0

# Windows of d and b in which nodes exist, tested on both sides
d_low, d_high = [lam * np.sqrt(2 * x - x * x) for x in mu / hop[:2]]
d_tests = [0.9 * d_low, 1.1 * d_low, 0.9 * d_high, 1.1 * d_high]
d_counts = [len(scan(crystal(d=x), 30)) for x in d_tests]
b_tests = [0.8 * mu, 1.5 * mu]
b_counts = [len(scan(crystal(b=x), 30)) for x in b_tests]
assert d_counts == [0, 4, 4, 0] and b_counts == [0, 2]

# Plane Chern numbers: odd in q with T, even with P; steps equal node charges
q_mid = (k_nonmag[:2].sum() + abs(k_nonmag[0] - k_nonmag[1])) / 2
q_n = [-1.5, -q_mid, 0.0, q_mid, 1.5]
q_m = [-1.5, -k_magnet[2] / 2, k_magnet[2] / 2, 1.5]
chern_n = [plane_chern(nonmag, q, True) for q in q_n]
chern_m = [plane_chern(magnet, q, False) for q in q_m]
first_n = min(nodes_n, key=lambda x: x[0][0] + x[0][1])[1]
first_m = min(nodes_m, key=lambda x: x[0][2])[1]
assert chern_n == [0, first_n, 0, -first_n, 0]
assert chern_m == [0, first_m, first_m, 0]

# Odd filling with T: one node at each of the eight invariant momenta
mix = np.eye(3) + 0.15 * rng.normal(size=(3, 3))


def two_band(k):
    f = np.sin(k) @ mix
    return sum(times(f[..., i], pauli[i]) for i in range(3))


odd_nodes = scan(two_band, 24, filled=1)
assert len(odd_nodes) == 8 and sum(q for _, q in odd_nodes) == 0
for k, q in odd_nodes:
    assert np.allclose(np.sin(k), 0, atol=1e-9)
    assert q == np.sign(np.linalg.det(mix)) * round(np.prod(np.cos(k)))

# Worked example in laboratory units and the size of neglected effects
hbar_ev = const.hbar / const.e
sv_n = np.linalg.svd(velocity_matrix(nonmag, nodes_n[0][0]), compute_uv=False)
sv_m = np.linalg.svd(velocity_matrix(magnet, nodes_m[0][0]), compute_uv=False)
speed_n, speed_m = [s * a_nm * 1e-9 / hbar_ev for s in (sv_n, sv_m)]
wall_n = min(barrier(nonmag, 0), barrier(nonmag, 1))
wall_m = barrier(magnet, 2)
assert abs(wall_m - (b_val - mu)) < 1e-6
thermal = const.k * temp / const.e
confine = np.pi * sv_n * a_nm / line_nm
width = sv_n[0] * a_nm / (2 * mfp_nm)


def row(values, fmt):
    return ", ".join(format(v + 0.0, fmt) for v in values)


print(f"Lattice constant a: {a_nm:.2f} nm")
print(f"Spin-orbit hopping lambda: {lam:.2f} eV; band inversion mu: {mu:.2f} eV")
print(f"Mass hoppings tx, ty, tz: {row(hop, '.2f')} eV")
print(f"Inversion-breaking d: {d_val:.2f} eV; exchange b: {b_val:.2f} eV")
print(f"PT-only crystal, largest splitting of paired bands: {pair_split:.1e} eV")
print(f"Nonmagnetic crystal, number of nodes: {len(nodes_n)}")
for k, c in nodes_n:
    print(f"  k = ({row(np.round(k / a_nm, 4), '.3f')}) 1/nm, charge {c:+d}")
print(f"Magnetic crystal, number of nodes: {len(nodes_m)}")
for k, c in nodes_m:
    print(f"  k = ({row(np.round(k / a_nm, 4), '.3f')}) 1/nm, charge {c:+d}")
print(f"Closed form, nonmagnetic |kx|, |ky|: {row(k_nonmag[:2], '.4f')} (1/a)")
print(f"Closed form, magnetic |kz|: {k_magnet[2]:.4f} (1/a)")
print(f"Planes kx+ky = q, q: {row(q_n, '.3f')} (1/a)")
print(f"  Chern numbers, nonmagnetic: {chern_n}")
print(f"Planes kz = q, q: {row(q_m, '.3f')} (1/a)")
print(f"  Chern numbers, magnetic: {chern_m}")
print(f"Window of d with nodes: {d_low:.4f} to {d_high:.4f} eV")
print(f"  tested d: {row(d_tests, '.4f')} eV; node counts {d_counts}")
print(f"Threshold of b for nodes: {mu:.3f} eV")
print(f"  tested b: {row(b_tests, '.3f')} eV; node counts {b_counts}")
print(f"Random T-keeping term, size: {1e3 * size_t:.1f} meV; nodes {len(pert_n)}")
print(f"Random term, no symmetry, size: {1e3 * size_0:.1f} meV; "
      f"magnetic nodes {len(pert_m)}")
print(f"Odd filling with T, number of nodes: {len(odd_nodes)}")
print(f"Principal speeds, nonmagnetic node: {row(speed_n / 1e5, '.2f')} 1e5 m/s")
print(f"Principal speeds, magnetic node: {row(speed_m / 1e5, '.2f')} 1e5 m/s")
print(f"Pockets separate below, nonmagnetic: {1e3 * wall_n:.1f} meV")
print(f"Pockets separate below, magnetic: {1e3 * wall_m:.1f} meV")
print(f"Thermal energy kT at {temp:.0f} K: {1e3 * thermal:.1f} meV")
print(f"Confined-level spacing pi*hbar*v/L, L = {line_nm:.0f} nm, nonmagnetic, "
      f"slowest and fastest: {1e3 * confine[-1]:.1f}, {1e3 * confine[0]:.1f} meV")
print(f"Scattering width hbar*v/(2*l), l = {mfp_nm:.0f} nm, fastest: "
      f"{1e3 * width:.1f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
Lattice constant a: 0.35 nm
Spin-orbit hopping lambda: 0.50 eV; band inversion mu: 0.10 eV
Mass hoppings tx, ty, tz: 1.00, 0.30, 0.60 eV
Inversion-breaking d: 0.30 eV; exchange b: 0.20 eV
PT-only crystal, largest splitting of paired bands: 3.1e-15 eV
Nonmagnetic crystal, number of nodes: 4
  k = (1.006, 1.466, 0.000) 1/nm, charge +1
  k = (1.006, -1.466, 0.000) 1/nm, charge -1
  k = (-1.006, 1.466, 0.000) 1/nm, charge -1
  k = (-1.006, -1.466, 0.000) 1/nm, charge +1
Magnetic crystal, number of nodes: 2
  k = (0.000, 0.000, 1.130) 1/nm, charge -1
  k = (0.000, 0.000, -1.130) 1/nm, charge +1
Closed form, nonmagnetic |kx|, |ky|: 0.3521, 0.5132 (1/a)
Closed form, magnetic |kz|: 0.3956 (1/a)
Planes kx+ky = q, q: -1.500, -0.513, 0.000, 0.513, 1.500 (1/a)
  Chern numbers, nonmagnetic: [0, 1, 0, -1, 0]
Planes kz = q, q: -1.500, -0.198, 0.198, 1.500 (1/a)
  Chern numbers, magnetic: [0, 1, 1, 0]
Window of d with nodes: 0.2179 to 0.3727 eV
  tested d: 0.1962, 0.2397, 0.3354, 0.4099 eV; node counts [0, 4, 4, 0]
Threshold of b for nodes: 0.100 eV
  tested b: 0.080, 0.150 eV; node counts [0, 2]
Random T-keeping term, size: 10.3 meV; nodes 4
Random term, no symmetry, size: 15.7 meV; magnetic nodes 2
Odd filling with T, number of nodes: 8
Principal speeds, nonmagnetic node: 3.00, 2.66, 0.78 1e5 m/s
Principal speeds, magnetic node: 2.66, 2.66, 2.03 1e5 m/s
Pockets separate below, nonmagnetic: 36.2 meV
Pockets separate below, magnetic: 100.0 meV
Thermal energy kT at 378 K: 32.6 meV
Confined-level spacing pi*hbar*v/L, L = 20 nm, nonmagnetic, slowest and fastest: 8.1, 31.0 meV
Scattering width hbar*v/(2*l), l = 20 nm, fastest: 4.9 meV
ALL CHECKS PASSED
```
